# Fermi-Level Pinning at a Metal Contact to a Two-Dimensional Semiconductor: test program

```python
"""Fermi-level pinning at a metal / two-dimensional semiconductor contact.

Result under test: S = d(barrier)/d(work function) = 1/(1 + alpha),
alpha = e^2 D delta / eps0, and
barrier = S*(work function - affinity) + (1 - S)*cnl_depth.
D: interface states per energy and area; delta: width of the vacuum gap;
barrier: E_C - E_F; cnl_depth: E_C minus charge neutrality level.
The reference side solves the electrostatics and the Fermi statistics
numerically, with band electrons and holes included.
Energies are in eV, areal densities in cm^-2, gap widths in angstrom.
"""
import numpy as np
from scipy.constants import e, epsilon_0, hbar, k, m_e, pi
from scipy.optimize import brentq
from scipy.special import expit

DENSITY = 1e14        # interface states per eV per cm^2
GAP_WIDTH = 3.0       # angstrom
AFFINITY = 4.0        # eV
BAND_GAP = 1.8        # eV
CNL_DEPTH = 0.8       # eV below the conduction band
MASS_RATIO = 0.5      # both bands, in free electron masses
TEMPERATURE = 300.0   # K
KT = k * TEMPERATURE / e
# two-dimensional band density of states with spin, per eV per cm^2
BAND_DOS = MASS_RATIO * m_e / (pi * hbar**2) * e * 1e-4
NODES, WEIGHTS = np.polynomial.legendre.leggauss(300)


def alpha_formula(density, width):
    return e * (density * 1e4) * (width * 1e-10) / epsilon_0


def pinning_formula(density, width):
    return 1.0 / (1.0 + alpha_formula(density, width))


def barrier_formula(work_function, density, width):
    s = pinning_formula(density, width)
    return s * (work_function - AFFINITY) + (1 - s) * CNL_DEPTH


def step_per_charge(width):
    """Potential step in volt for a channel charge of +1 e per cm^2 and the
    opposite metal charge; both sheets are smeared and Gauss's law is
    integrated twice on a grid. The step is taken between the far sides of
    the two sheets, where it does not depend on the smearing; the potential
    inside a smeared channel charge would give a smaller step."""
    z = np.linspace(-3.0, width + 3.0, 6001) * 1e-10
    dz = z[1] - z[0]

    def sheet(center, spread):
        x = (z - center * 1e-10) / (spread * 1e-10)
        return np.exp(-x**2 / 2) / (spread * 1e-10 * np.sqrt(2 * pi))

    def running_integral(y):
        return np.concatenate(([0.0], np.cumsum((y[1:] + y[:-1]) * dz / 2)))

    rho = e * 1e4 * (sheet(width, 0.3) - sheet(0.0, 0.2))
    field = running_integral(rho) / epsilon_0
    return -running_integral(field)[-1]


def integrate(function, low, high):
    x = 0.5 * (high - low) * NODES + 0.5 * (high + low)
    return 0.5 * (high - low) * np.dot(WEIGHTS, function(x))


def channel_charge(barrier, density, cnl_depth, fixed):
    """Net channel charge in units of e per cm^2, with E_F = 0."""
    e_c, e_v = barrier, barrier - BAND_GAP
    e_cnl = barrier - cnl_depth
    empty_donors = integrate(lambda x: expit(x / KT), e_v, e_cnl)
    full_acceptors = integrate(lambda x: expit(-x / KT), e_cnl, e_c)
    electrons = BAND_DOS * KT * np.logaddexp(0.0, -e_c / KT)
    holes = BAND_DOS * KT * np.logaddexp(0.0, e_v / KT)
    return density * (empty_donors - full_acceptors) + holes - electrons + fixed


def solve_barrier(work_function, density=DENSITY, width=GAP_WIDTH,
                  cnl_depth=CNL_DEPTH, fixed=0.0):
    unit_step = step_per_charge(width)

    def mismatch(barrier):
        charge = channel_charge(barrier, density, cnl_depth, fixed)
        return work_function - AFFINITY - barrier - unit_step * charge

    return brentq(mismatch, -0.5, 2.3, xtol=1e-13)


def numerical_slope(work_function, half_step=0.02, **options):
    upper = solve_barrier(work_function + half_step, **options)
    lower = solve_barrier(work_function - half_step, **options)
    return (upper - lower) / (2 * half_step)


alpha = alpha_formula(DENSITY, GAP_WIDTH)
S = pinning_formula(DENSITY, GAP_WIDTH)
c_gap = epsilon_0 / (GAP_WIDTH * 1e-10) * 100          # microfarad per cm^2
c_states = e * DENSITY * 1e4 * 100                     # microfarad per cm^2

print("Inputs")
print(f"interface-state density D = {DENSITY:.1e} per eV per cm^2")
print(f"gap width delta = {GAP_WIDTH:.1f} angstrom")
print(f"affinity = {AFFINITY:.1f} eV, band gap = {BAND_GAP:.1f} eV")
print(f"neutrality level below E_C = {CNL_DEPTH:.1f} eV")
print(f"temperature = {TEMPERATURE:.0f} K, kT = {KT:.4f} eV")
print(f"band mass = {MASS_RATIO:.1f} free electron masses")
print(f"elementary charge e = {e:.4e} C")
print(f"vacuum permittivity = {epsilon_0:.4e} F/m")

print("Pinning factor")
slope = numerical_slope(4.9)
print(f"alpha = {alpha:.3f} (no unit)")
print(f"S from formula = {S:.4f} (no unit)")
print(f"S from numerical model = {slope:.4f} (no unit)")
print(f"gap capacitance = {c_gap:.2f} microfarad per cm^2")
print(f"interface-state capacitance = {c_states:.2f} microfarad per cm^2")
assert abs(slope - S) < 1e-6
assert abs(c_gap / (c_gap + c_states) - slope) < 1e-6
assert round(slope, 2) == 0.16

print("Two metals (numerical model)")
barriers = []
for work_function in (4.5, 5.3):
    barrier = solve_barrier(work_function)
    assert abs(barrier - barrier_formula(work_function, DENSITY, GAP_WIDTH)) < 1e-6
    charge = channel_charge(barrier, DENSITY, CNL_DEPTH, 0.0)
    dipole = work_function - AFFINITY - barrier
    barriers.append(barrier)
    print(f"work function = {work_function:.1f} eV:")
    print(f"  barrier without dipole = {work_function - AFFINITY:.3f} eV")
    print(f"  barrier = {barrier:.3f} eV")
    print(f"  dipole step = {dipole:.3f} eV")
    print(f"  channel charge = {charge:.2e} e per cm^2")
    print(f"  size of gap field = {abs(dipole) / (GAP_WIDTH * 0.1):.2f} V/nm")
print(f"barrier change between the metals = {barriers[1] - barriers[0]:.3f} eV")

print("Dependence on D and delta (numerical model)")
for density, width in ((1e13, 3.0), (1e14, 2.0), (1e14, 4.0), (1e15, 3.0)):
    value = numerical_slope(4.9, density=density, width=width)
    assert abs(value - pinning_formula(density, width)) < 1e-6
    print(f"D = {density:.0e} per eV per cm^2, delta = {width:.0f} angstrom:"
          f" S = {value:.3f}")

# limits: no interface states, and very many of them
assert abs(solve_barrier(4.7, density=0.0) - (4.7 - AFFINITY)) < 1e-6
assert abs(solve_barrier(5.3, density=1e18) - CNL_DEPTH) < 1e-4

print("Fixed positive charge in the channel")
fixed = 1e12
shift = solve_barrier(4.9, fixed=fixed) - solve_barrier(4.9)
expected_shift = -S * e * fixed * 1e4 * GAP_WIDTH * 1e-10 / epsilon_0
slope_fixed = numerical_slope(4.9, fixed=fixed)
assert abs(shift - expected_shift) < 1e-6
assert abs(slope_fixed - S) < 1e-6
print(f"fixed charge = {fixed:.1e} e per cm^2")
print(f"barrier shift = {shift:.4f} eV")
print(f"S with fixed charge = {slope_fixed:.4f} (no unit)")

print("Low barrier, where band electrons matter")
low_cnl = 0.05
low_barrier = solve_barrier(4.0, cnl_depth=low_cnl)
low_slope = numerical_slope(4.0, half_step=0.005, cnl_depth=low_cnl)
assert low_barrier < 4 * KT
assert low_slope < S - 0.005
print(f"neutrality level below E_C = {low_cnl:.2f} eV, work function = 4.0 eV")
print(f"barrier = {low_barrier:.3f} eV")
print(f"local slope = {low_slope:.4f} (no unit)")

print("tests ok")
```

Output:

```
Inputs
interface-state density D = 1.0e+14 per eV per cm^2
gap width delta = 3.0 angstrom
affinity = 4.0 eV, band gap = 1.8 eV
neutrality level below E_C = 0.8 eV
temperature = 300 K, kT = 0.0259 eV
band mass = 0.5 free electron masses
elementary charge e = 1.6022e-19 C
vacuum permittivity = 8.8542e-12 F/m
Pinning factor
alpha = 5.429 (no unit)
S from formula = 0.1556 (no unit)
S from numerical model = 0.1556 (no unit)
gap capacitance = 2.95 microfarad per cm^2
interface-state capacitance = 16.02 microfarad per cm^2
Two metals (numerical model)
work function = 4.5 eV:
  barrier without dipole = 0.500 eV
  barrier = 0.753 eV
  dipole step = -0.253 eV
  channel charge = -4.67e+12 e per cm^2
  size of gap field = 0.84 V/nm
work function = 5.3 eV:
  barrier without dipole = 1.300 eV
  barrier = 0.878 eV
  dipole step = 0.422 eV
  channel charge = 7.78e+12 e per cm^2
  size of gap field = 1.41 V/nm
barrier change between the metals = 0.124 eV
Dependence on D and delta (numerical model)
D = 1e+13 per eV per cm^2, delta = 3 angstrom: S = 0.648
D = 1e+14 per eV per cm^2, delta = 2 angstrom: S = 0.216
D = 1e+14 per eV per cm^2, delta = 4 angstrom: S = 0.121
D = 1e+15 per eV per cm^2, delta = 3 angstrom: S = 0.018
Fixed positive charge in the channel
fixed charge = 1.0e+12 e per cm^2
barrier shift = -0.0084 eV
S with fixed charge = 0.1556 (no unit)
Low barrier, where band electrons matter
neutrality level below E_C = 0.05 eV, work function = 4.0 eV
barrier = 0.046 eV
local slope = 0.1373 (no unit)
tests ok
```
